# At what biaxial strain does a (001) germanium film become direct?: test program

```python
"""
Result under test: a (001) germanium film with in-plane tensile strain e has
    E_Gamma - E_L = D - A*v*e,  hence a direct gap above e_c = D/(A*v).
D: unstrained L-to-Gamma separation (eV); A: size of the relative hydrostatic
potential (eV), Gamma falling faster on dilation; v: volume strain / e.
An sp3s* tight-binding crystal tests the strain law independently.
Its common bond-length exponent is calibrated on hydrostatic strain only.
Material parameters are rough typical values. Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

D, A, v = 0.136, 6.7, 1.25
e_c = D / (A * v)
C11, C12 = 128.0, 48.0  # GPa

# Elastic relaxation, from the energy density itself.
def elastic_energy(exx, eyy, ezz):
    return (0.5 * C11 * (exx**2 + eyy**2 + ezz**2)
            + C12 * (exx * eyy + eyy * ezz + ezz * exx))

relaxed = minimize_scalar(lambda r: elastic_energy(1.0, 1.0, r),
                          bracket=(-2.0, 0.0))
z_ratio = -2 * C12 / C11
assert abs(relaxed.x - z_ratio) < 1e-6
assert abs(2 + relaxed.x - v) < 1e-6
biaxial_modulus = C11 + C12 - 2 * C12**2 / C11
# At fixed zero normal stress, energy = biaxial modulus * e**2.
assert abs(relaxed.fun - biaxial_modulus) < 1e-6
stress = biaxial_modulus * e_c

# Tight-binding crystal: orbitals s, px, py, pz, s* on each of two atoms.
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
onsite = np.array([-5.88, 1.61, 1.61, 1.61, 6.39])
ss, sp, xp = -1.695, 2.3664, 2.2599
pp_sigma, pp_pi = 2.8525, -0.8225

def bands(k, strain, exponent):
    """k is in units of 2*pi/a and is carried along with the lattice."""
    hop = np.zeros((5, 5), complex)
    for bond in bonds:
        new_bond = (np.eye(3) + strain) @ bond
        length = np.linalg.norm(new_bond)
        u = new_bond / length
        block = np.zeros((5, 5))
        block[0, 0] = ss
        block[0, 1:4], block[1:4, 0] = sp * u, -sp * u
        block[4, 1:4], block[1:4, 4] = xp * u, -xp * u
        block[1:4, 1:4] = (pp_pi * np.eye(3)
                           + (pp_sigma - pp_pi) * np.outer(u, u))
        scale = (np.linalg.norm(bond) / length)**exponent
        hop += scale * np.exp(2j * np.pi * np.dot(k, bond)) * block
    h = np.zeros((10, 10), complex)
    h[:5, :5] = h[5:, 5:] = np.diag(onsite)
    h[:5, 5:], h[5:, :5] = hop, hop.conj().T
    return np.linalg.eigvalsh(h)

gamma = np.zeros(3)
L_points = 2 * bonds

def L_energies(strain, exponent):
    return np.array([bands(k, strain, exponent)[4] for k in L_points])

def separation(strain, exponent):
    return (bands(gamma, strain, exponent)[4]
            - L_energies(strain, exponent).min())

def slope(function, tensor, step=1e-4):
    return (function(step * tensor) - function(-step * tensor)) / (2 * step)

hydro = np.eye(3) / 3  # unit trace
biax = np.diag([1.0, 1.0, z_ratio])
exponent = brentq(lambda n: slope(lambda s: separation(s, n), hydro) + A,
                  1.0, 10.0)
biax_slope = slope(lambda s: separation(s, exponent), biax)
assert abs(biax_slope + A * v) < 2e-3
assert np.ptp(L_energies(e_c * biax, exponent)) < 1e-9
shear = np.ones((3, 3)) - np.eye(3)
L_shear_slopes = slope(lambda s: L_energies(s, exponent), shear)
assert np.ptp(L_shear_slopes) > 1.0

# Traceless tetragonal strain: Gamma and L are stationary, X levels are not.
tetra = np.diag([1.0, 1.0, -2.0])
assert abs(slope(lambda s: bands(gamma, s, exponent)[4], tetra)) < 2e-3
assert np.max(np.abs(slope(lambda s: L_energies(s, exponent), tetra))) < 2e-3
X_x = slope(lambda s: bands([1, 0, 0], s, exponent)[4], tetra)
X_z = slope(lambda s: bands([0, 0, 1], s, exponent)[4], tetra)
assert abs(X_z) > 0.3 and abs(X_z + 2 * X_x) < 2e-3

# The valence maximum of the strained test crystal stays at Gamma.
rng = np.random.default_rng(4)
k_samples = np.vstack([rng.uniform(-1, 1, (500, 3)),
                       rng.uniform(-0.1, 0.1, (300, 3))])
valence_top = bands(gamma, e_c * biax, exponent)[3]
assert max(bands(k, e_c * biax, exponent)[3]
           for k in k_samples) <= valence_top + 1e-9

# Full nonlinear crossing, for the same unstrained separation D.
sep_zero = separation(np.zeros((3, 3)), exponent)
def shifted_separation(e):
    return D + separation(e * biax, exponent) - sep_zero
e_nonlinear = brentq(shifted_separation, 0.0, 0.04)
assert abs(e_nonlinear / e_c - 1) < 0.15
assert shifted_separation(0.8 * e_c) > 0 > shifted_separation(1.2 * e_c)
volume_linear = v * e_c
volume_finite = np.linalg.det(np.eye(3) + e_c * biax) - 1

# Lowest Delta pair, along z, measured from L.
delta_zero, delta_hydro, delta_uniaxial = 0.19, 4.1, 9.8
delta_margin = (delta_zero + delta_hydro * volume_linear
                + delta_uniaxial * (z_ratio * e_c - volume_linear / 3))
assert delta_margin > 0

# Parameter spread and warming.
dD, dA = 0.005, 0.5
e_low = (D - dD) / ((A + dA) * v)
e_high = (D + dD) / ((A - dA) * v)
T, T_hot, dD_dT = 300.0, 360.0, -8e-5
e_hot = (D + dD_dT * (T_hot - T)) / (A * v)

# Hard-wall confinement of a film whose normal is z, with unstrained masses.
# Strain lowers the Gamma mass, which would raise this crossing a little more.
thickness = 50.0
m_gamma, m_long, m_trans = 0.04, 1.6, 0.08
kin = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
n = np.ones(3) / np.sqrt(3)
inverse_mass = (np.eye(3) / m_trans
                + (1 / m_long - 1 / m_trans) * np.outer(n, n))
m_L_z = 3 * m_long * m_trans / (2 * m_long + m_trans)
assert abs(1 / inverse_mass[2, 2] - m_L_z) < 1e-12

def box_energy(mass):
    return kin * np.pi**2 / (mass * thickness**2)

points = 400
dx = thickness / (points + 1)
for mass in (m_gamma, m_L_z):
    hop_energy = kin / (mass * dx**2)
    lowest = eigh_tridiagonal(np.full(points, 2 * hop_energy),
                              np.full(points - 1, -hop_energy),
                              eigvals_only=True, select='i',
                              select_range=(0, 0))[0]
    assert abs(lowest / box_energy(mass) - 1) < 1e-4
confinement = box_energy(m_gamma) - box_energy(m_L_z)
e_confined = (D + confinement) / (A * v)

# Valley populations at crossover, with bulk parabolic valleys and unstrained
# masses. The lower Gamma mass under strain would make the Gamma share smaller.
kT = const.k * T / const.e
def effective_density(count, masses):
    return (2 * count * np.sqrt(np.prod(masses))
            * (kT / (4 * np.pi * kin))**1.5 * 1e21)  # cm^-3

valleys = {'Gamma': (1, [m_gamma] * 3, 0.0),
           'L': (4, [m_long, m_trans, m_trans], 0.0),
           'Delta': (2, [0.95, 0.2, 0.2], delta_margin)}
density, weight = {}, {}
for name, (count, masses, energy) in valleys.items():
    density[name] = effective_density(count, masses)
    k_integral = 1.0
    for mass in masses:
        width = np.sqrt(mass * kT / kin)
        k_integral *= quad(lambda k: np.exp(-kin * k**2 / (mass * kT)),
                           -10 * width, 10 * width)[0]
    direct = 2 * count * k_integral / (2 * np.pi)**3 * 1e21
    assert abs(direct / density[name] - 1) < 1e-7
    weight[name] = density[name] * np.exp(-energy / kT)
total = sum(weight.values())
fraction = {name: value / total for name, value in weight.items()}
assert fraction['Gamma'] < 0.1 < fraction['L']

carriers = 1e17
eta = np.log(carriers / total)
fermi = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60)[0]
degeneracy_error = fermi / np.exp(eta) - 1
assert abs(degeneracy_error) < 0.02
assert abs(e_c - 0.016) < 0.0005

def show(label, value, unit, form='.4f'):
    print(f"{label}: {value:{form}} {unit}")

show("Unstrained L-to-Gamma separation D", D, "eV", '.3f')
show("Relative hydrostatic potential size A", A, "eV", '.1f')
show("Elastic constant C11", C11, "GPa", '.0f')
show("Elastic constant C12", C12, "GPa", '.0f')
show("Out-of-plane / in-plane strain", z_ratio, "(ratio)", '.3f')
show("Volume / in-plane strain", v, "(ratio)", '.3f')
show("Separation slope, formula", -A * v, "eV per unit strain")
show("Separation slope, test crystal", biax_slope, "eV per unit strain")
show("Critical in-plane strain", 100 * e_c, "percent", '.3f')
show("Out-of-plane strain there", 100 * z_ratio * e_c, "percent", '.3f')
show("Linear volume strain there", 100 * volume_linear, "percent", '.3f')
show("Finite volume strain there", 100 * volume_finite, "percent", '.3f')
show("Biaxial modulus", biaxial_modulus, "GPa", '.1f')
show("In-plane stress at crossover", stress, "GPa", '.2f')
show("Calibrated bond-length exponent", exponent, "(number)", '.3f')
show("Nonlinear test-crystal crossing", 100 * e_nonlinear, "percent", '.3f')
show("Unstrained Delta height above L", delta_zero, "eV", '.2f')
show("Delta-L hydrostatic potential", delta_hydro, "eV", '.1f')
show("Delta uniaxial potential", delta_uniaxial, "eV", '.1f')
show("Delta height above L at crossover", delta_margin, "eV")
show("Assumed uncertainty of D", dD, "eV", '.3f')
show("Assumed uncertainty of A", dA, "eV", '.1f')
show("Lowest critical strain in that range", 100 * e_low, "percent", '.2f')
show("Highest critical strain in that range", 100 * e_high, "percent", '.2f')
show("Base temperature", T, "K", '.0f')
show("Warm-device temperature", T_hot, "K", '.0f')
show("Rough temperature slope of D", dD_dT, "eV/K", '.1e')
show("Critical strain when warm", 100 * e_hot, "percent", '.3f')
show("Film thickness", thickness, "nm", '.0f')
show("Unstrained Gamma mass", m_gamma, "electron masses", '.3f')
show("L longitudinal mass", m_long, "electron masses", '.2f')
show("L transverse mass", m_trans, "electron masses", '.3f')
show("L mass along film normal", m_L_z, "electron masses")
show("Gamma confinement energy", box_energy(m_gamma), "eV", '.5f')
show("L confinement energy", box_energy(m_L_z), "eV", '.5f')
show("Critical strain with confinement", 100 * e_confined, "percent", '.3f')
show("Delta longitudinal mass", valleys['Delta'][1][0], "electron masses")
show("Delta transverse mass", valleys['Delta'][1][1], "electron masses")
show("Thermal energy", kT, "eV", '.5f')
for name in valleys:
    show(f"{name} effective density", density[name], "cm^-3", '.3e')
    show(f"{name} electron share", 100 * fraction[name], "percent", '.2f')
show("Example electron density", carriers, "cm^-3", '.1e')
show("Degeneracy correction", 100 * degeneracy_error, "percent", '.3f')
print("every check passed")
```

Printed output:

```
Unstrained L-to-Gamma separation D: 0.136 eV
Relative hydrostatic potential size A: 6.7 eV
Elastic constant C11: 128 GPa
Elastic constant C12: 48 GPa
Out-of-plane / in-plane strain: -0.750 (ratio)
Volume / in-plane strain: 1.250 (ratio)
Separation slope, formula: -8.3750 eV per unit strain
Separation slope, test crystal: -8.3750 eV per unit strain
Critical in-plane strain: 1.624 percent
Out-of-plane strain there: -1.218 percent
Linear volume strain there: 2.030 percent
Finite volume strain there: 2.016 percent
Biaxial modulus: 140.0 GPa
In-plane stress at crossover: 2.27 GPa
Calibrated bond-length exponent: 4.747 (number)
Nonlinear test-crystal crossing: 1.625 percent
Unstrained Delta height above L: 0.19 eV
Delta-L hydrostatic potential: 4.1 eV
Delta uniaxial potential: 9.8 eV
Delta height above L at crossover: 0.0876 eV
Assumed uncertainty of D: 0.005 eV
Assumed uncertainty of A: 0.5 eV
Lowest critical strain in that range: 1.46 percent
Highest critical strain in that range: 1.82 percent
Base temperature: 300 K
Warm-device temperature: 360 K
Rough temperature slope of D: -8.0e-05 eV/K
Critical strain when warm: 1.567 percent
Film thickness: 50 nm
Unstrained Gamma mass: 0.040 electron masses
L longitudinal mass: 1.60 electron masses
L transverse mass: 0.080 electron masses
L mass along film normal: 0.1171 electron masses
Gamma confinement energy: 0.00376 eV
L confinement energy: 0.00128 eV
Critical strain with confinement: 1.653 percent
Delta longitudinal mass: 0.9500 electron masses
Delta transverse mass: 0.2000 electron masses
Thermal energy: 0.02585 eV
Gamma effective density: 2.008e+17 cm^-3
Gamma electron share: 1.88 percent
L effective density: 1.016e+19 cm^-3
L electron share: 95.03 percent
Delta effective density: 9.783e+18 cm^-3
Delta electron share: 3.09 percent
Example electron density: 1.0e+17 cm^-3
Degeneracy correction: -0.329 percent
every check passed
```
